# Do steady mound sides prove slope selection in epitaxial growth?: test program

```python
"""
Claim under test: growth mounds whose sides look constant over a limited
thickness need not have a selected (zero-current) slope.
With a strong step-edge barrier, no selection and a fixed mound radius R, the
side slope at late times grows as sqrt(Theta), Theta being the deposited
thickness in monolayers (ML).

Symbols: coverage[n] = covered fraction of layer n; W = rms height in layers;
q = fraction of landing atoms that step down one level, dW^2/dTheta = 1 - 2q;
theta_c = top-terrace coverage at which the next layer nucleates;
rim = width delta next to a descending edge from which atoms drop down,
in units of R; ell = side terrace width; ell_ES = D/kappa, with D the terrace
diffusion constant and kappa the escape velocity over a descending edge.
A rim selects ell = 2 delta. A step-edge barrier alone selects no slope.
"""
import numpy as np
from scipy import constants
from scipy.integrate import solve_ivp
from scipy.optimize import brentq
from scipy.stats import norm, poisson


def grow_mound(thicknesses, theta_c=None, rim=0.0, dim=2, dt=0.004, rng=None):
    """Integrate layer coverages; return snapshots and integrated q."""
    wanted = [int(round(t / dt)) for t in thicknesses]
    wanted_set, last = set(wanted), max(wanted)
    total = last * dt
    cov = np.zeros(int(total + 8 * np.sqrt(total) + 12))
    cov[0] = 1.0
    top, q_integral, saved = 1, 0.0, {}

    def draw_threshold():
        if rng is None:
            return theta_c
        return theta_c * rng.exponential() ** (2 / 7)

    limit = draw_threshold() if theta_c is not None else None
    for step in range(1, last + 1):
        exposed = cov.copy()
        exposed[:-1] -= cov[1:]
        if rim > 0:
            edge_area = rim * dim * cov ** (1 - 1 / dim)
            down = np.minimum(np.maximum(exposed, 0), edge_area)
            down[cov >= 1] = 0.0
        else:
            down = np.zeros_like(cov)
        if theta_c is not None:
            down[top] = exposed[top]
        cov[1:] += dt * (exposed[:-1] - down[:-1] + down[1:])
        np.minimum(cov, 1.0, out=cov)
        q_integral += dt * down.sum()
        if theta_c is not None and cov[top] >= limit:
            top += 1
            limit = draw_threshold()
        if step in wanted_set:
            saved[step] = (cov.copy(), q_integral)
    return [saved[s] for s in wanted]


def width_squared(cov):
    level = np.arange(len(cov))
    exposed = cov - np.append(cov[1:], 0.0)
    mean = np.sum(level * exposed)
    return np.sum((level - mean) ** 2 * exposed)


def layers_between(cov, high, low):
    level = np.arange(len(cov))
    heights = np.interp([low, high], cov[::-1], level[::-1])
    return heights[0] - heights[1]


# Downward fraction on a terrace: lattice walk against diffusion formula
sites, hop_ratio = 400, 300.0
matrix = 2 * np.eye(sites) - np.eye(sites, k=1) - np.eye(sites, k=-1)
matrix[-1, -1] = 1 + 1 / hop_ratio
source = np.zeros(sites)
source[-1] = 1 / hop_ratio
q_walk = np.linalg.solve(matrix, source).mean()
q_diffusion = sites / (2 * (sites + hop_ratio))
assert abs(q_walk / q_diffusion - 1) < 0.01  # lattice spacing error 1/sites

# Mean escape time from a disc of radius 1 with D = 1
cells, kappa_test = 400, 0.5
dr = 1 / cells
faces = np.arange(cells + 1) * dr
areas = np.pi * (faces[1:] ** 2 - faces[:-1] ** 2)
links = 2 * np.pi * faces[1:-1] / dr
balance = np.diag(np.append(links, 0) + np.insert(links, 0, 0))
balance -= np.diag(links, 1) + np.diag(links, -1)
balance[-1, -1] += 2 * np.pi / (dr / 2 + 1 / kappa_test)
escape_numeric = np.sum(areas * np.linalg.solve(balance, areas)) / np.pi
escape_formula = 1 / (2 * kappa_test) + 1 / 8
assert abs(escape_numeric / escape_formula - 1) < 1e-3

# No downward transport: layer integration against Poisson statistics
cov_free = grow_mound([40], dt=0.002)[0][0]
poisson_cov = poisson.sf(np.arange(len(cov_free)) - 1, 40)
poisson_error = np.max(np.abs(cov_free - poisson_cov))
assert poisson_error < 1e-3

# Large top terrace: late roughening rate must be 1 - theta_c
big_cap = grow_mound([40, 100], theta_c=0.3, dt=0.005)
rate_big = (width_squared(big_cap[1][0]) - width_squared(big_cap[0][0])) / 60
assert abs(rate_big / 0.7 - 1) < 0.03  # finite-thickness terms

# Control with true slope selection, straight steps, delta = R/20
rim_control = 1 / 20
times = np.append(100.0, np.arange(130, 140.01, 0.1))
control = grow_mound(times, rim=rim_control, dim=1, dt=0.002)
mean_layers = np.mean([layers_between(c, 0.6, 0.25) for c, _ in control[1:-1]])
ell_control = 0.35 / mean_layers
q_control = (control[-1][1] - control[1][1]) / 10
W_control = [np.sqrt(width_squared(control[i][0])) for i in (0, -1)]
assert abs(ell_control / (2 * rim_control) - 1) < 0.03
assert abs(q_control - 0.5) < 0.01
assert abs(W_control[1] / W_control[0] - 1) < 0.03

# Example: rough typical parameters for Cu(111) homoepitaxy
lattice_nm, temperature, flux = 0.361, 250.0, 0.01
attempt, E_diff, E_step, E_detach = 1e13, 0.04, 0.20, 0.80
radius, angle_error = 80.0, 0.3
a = lattice_nm / np.sqrt(2)
d = lattice_nm / np.sqrt(3)
site_area = a**2 * np.sqrt(3) / 2
kT = constants.k * temperature / constants.e
D = a**2 * attempt * np.exp(-E_diff / kT)
kappa = a * attempt * np.exp(-(E_diff + E_step) / kT)
ell_ES = D / kappa
R_c = (7 * kappa * site_area**2 / (np.pi**2 * flux)) ** 0.2
theta_c = (R_c / radius) ** 2

# Master equation for zero or one adatom on the growing top terrace
atoms_per_ML = np.pi * R_c**2 / site_area


def adatom_states(s, p):
    arrival = atoms_per_ML * s
    escape = 2 * kappa / (flux * R_c * np.sqrt(s))
    return [-arrival * p[0] + escape * p[1],
            arrival * p[0] - (arrival + escape) * p[1]]


states = solve_ivp(adatom_states, (1e-6, 1), [1, 0], method="Radau",
                   rtol=1e-7, atol=1e-13)
assert states.success
survival = states.y[:, -1].sum()
assert abs(survival / np.exp(-1) - 1) < 0.01  # small adatom occupancy

# Late-time profile and side slope between coverages 0.7 and 0.3
u_m = brentq(lambda u: (1 - theta_c) * norm.pdf(u)
             - u * theta_c * norm.cdf(u), 0.01, 8)
C = (1 - theta_c) / norm.cdf(u_m)
u_span = norm.ppf(0.7 / C) - norm.ppf(0.3 / C)
run_nm = radius * (np.sqrt(0.7) - np.sqrt(0.3))


def formula_slope(thickness):
    return d * np.sqrt(thickness) * u_span / run_nm


def measured_slope(cov):
    return d * layers_between(cov, 0.7, 0.3) / run_nm


def degrees(slope):
    return np.degrees(np.arctan(slope))


films = np.array([80, 100, 200])
mound = grow_mound(films, theta_c=theta_c)
slopes = np.array([measured_slope(c) for c, _ in mound])
widths = np.array([np.sqrt(width_squared(c)) for c, _ in mound])
angles = degrees(slopes)
rate = (widths[2] ** 2 - widths[0] ** 2) / 120
assert abs(rate / (1 - theta_c) - 1) < 0.03
assert np.all(np.abs(slopes / formula_slope(films) - 1) < 0.04)
assert abs(slopes[2] / slopes[0] / np.sqrt(2.5) - 1) < 0.03
pair_error = np.sqrt(2) * angle_error
assert 0 < angles[1] - angles[0] < 2 * pair_error
assert angles[2] - angles[0] > 3 * pair_error
detect = brentq(lambda t: degrees(formula_slope(t))
                - degrees(formula_slope(80)) - 3 * pair_error, 80, 1000)

# Neglected effects, for the same example
ell = d / slopes[1]
q_leak = ell / (2 * (ell + ell_ES))
delta = a / 2
rim_runs = grow_mound([80, 100], theta_c=theta_c, rim=delta / radius)
rim_angles = [degrees(measured_slope(c)) for c, _ in rim_runs]
W2_rim = width_squared(rim_runs[1][0])
W2_balance = 100 - 2 * rim_runs[1][1]
assert abs(W2_rim / W2_balance - 1) < 0.02  # time-step error
assert rim_angles[1] > rim_angles[0]
rng = np.random.default_rng(7)
random_angles = []
for _ in range(4):
    sample = grow_mound([80, 100], theta_c=theta_c, dt=0.005, rng=rng)
    random_angles.append([degrees(measured_slope(c)) for c, _ in sample])
random_angles = np.mean(random_angles, axis=0)
density_max = flux / site_area * ell**2 / (2 * D)
side_nuclei = D * density_max**2 * np.pi * radius**2 / flux
detachments = attempt * np.exp(-E_detach / kT) / flux
arrivals = ell * a / site_area

print(f"Test: downward fraction, walk / formula: {q_walk:.4f} / {q_diffusion:.4f}")
print(f"Test: disc escape time, numeric / formula: {escape_numeric:.4f} / {escape_formula:.4f}")
print(f"Test: largest coverage error against Poisson: {poisson_error:.1e}")
print(f"Test: dW^2/dTheta at theta_c = 0.3: {rate_big:.3f} (formula 0.700)")
print(f"Control: capture rim delta/R: {rim_control:.3f}")
print(f"Control: selected terrace width/R: {ell_control:.4f}")
print(f"Control: mean downward fraction q: {q_control:.4f}")
print(f"Control: W at 100 and 140 ML: {W_control[0]:.3f}, {W_control[1]:.3f} layers")
print(f"Input: Cu lattice constant (rough): {lattice_nm:.3f} nm")
print(f"Input: temperature: {temperature:.0f} K; flux: {flux:.2f} ML/s")
print(f"Input: attempt rate (rough): {attempt:.0e} 1/s")
print(f"Input: diffusion barrier (rough): {E_diff:.2f} eV")
print(f"Input: extra step-edge barrier (rough): {E_step:.2f} eV")
print(f"Input: step detachment barrier (rough): {E_detach:.2f} eV")
print(f"Input: mound radius: {radius:.0f} nm; angle error: {angle_error:.1f} deg")
print(f"Atomic spacing a: {a:.4f} nm; layer height d: {d:.4f} nm")
print(f"Site area: {site_area:.5f} nm^2; kT: {kT:.5f} eV")
print(f"Diffusion constant D: {D:.3e} nm^2/s")
print(f"Edge escape velocity kappa: {kappa:.3e} nm/s")
print(f"Step-edge length ell_ES: {ell_ES:.0f} nm")
print(f"Critical top-terrace radius R_c: {R_c:.2f} nm")
print(f"Top-terrace coverage theta_c: {theta_c:.4f}")
print(f"Survival without nucleus at R_c: {survival:.4f} (1/e = {np.exp(-1):.4f})")
print(f"Profile constants u_m, C: {u_m:.4f}, {C:.4f}")
print(f"Late dW^2/dTheta, integration / formula: {rate:.4f} / {1-theta_c:.4f}")
for film, width, slope, angle in zip(films, widths, slopes, angles):
    print(f"{film} ML = {film*d:.2f} nm: W {width:.3f} layers, slope {slope:.4f}, "
          f"angle {angle:.2f} deg (formula {degrees(formula_slope(film)):.2f})")
print(f"Slope ratio 100/80 ML: {slopes[1]/slopes[0]:.4f} (sqrt law {np.sqrt(1.25):.4f})")
print(f"Angle change 80 to 100 ML: {angles[1]-angles[0]:.2f} deg")
print(f"Angle change 80 to 200 ML: {angles[2]-angles[0]:.2f} deg")
print(f"Error of an angle difference: {pair_error:.2f} deg")
print(f"Thickness for a 3-error change from 80 ML: {detect:.0f} ML = {detect*d:.1f} nm")
print(f"Mean mid-side terrace width at 100 ML: {ell:.3f} nm")
print(f"Rim that would select this slope: {ell/2:.3f} nm = {ell/2/a:.2f} a")
print(f"Neglected: side-step leakage fraction: {q_leak:.2e}")
print(f"J/(F ell/2), barrier only: {1-2*q_leak:.5f}")
print(f"J/(F ell/2), half-atom rim only: {1-2*delta/ell:.3f}")
print(f"Half-atom rim: angles at 80, 100 ML: {rim_angles[0]:.2f}, {rim_angles[1]:.2f} deg")
print(f"Half-atom rim: zero-current angle: {degrees(d/(2*delta)):.1f} deg")
print(f"Half-atom rim: W^2 at 100 ML, direct / balance: {W2_rim:.2f} / {W2_balance:.2f}")
print(f"Random nucleation, 4-run mean angles at 80, 100 ML: "
      f"{random_angles[0]:.2f}, {random_angles[1]:.2f} deg")
print(f"Side-terrace nuclei per mound per ML (order): {side_nuclei:.1e}")
print(f"Detachments per edge atom per ML: {detachments:.2e}; arrivals: {arrivals:.1f}")
print(f"Slope ratio 100/80 ML if R grows as Theta^(1/4): {1.25**0.25:.4f}")
print("ALL CHECKS PASSED")
```

Output:

```
Test: downward fraction, walk / formula: 0.2864 / 0.2857
Test: disc escape time, numeric / formula: 1.1250 / 1.1250
Test: largest coverage error against Poisson: 2.6e-04
Test: dW^2/dTheta at theta_c = 0.3: 0.701 (formula 0.700)
Control: capture rim delta/R: 0.050
Control: selected terrace width/R: 0.1002
Control: mean downward fraction q: 0.4990
Control: W at 100 and 140 ML: 2.900, 2.905 layers
Input: Cu lattice constant (rough): 0.361 nm
Input: temperature: 250 K; flux: 0.01 ML/s
Input: attempt rate (rough): 1e+13 1/s
Input: diffusion barrier (rough): 0.04 eV
Input: extra step-edge barrier (rough): 0.20 eV
Input: step detachment barrier (rough): 0.80 eV
Input: mound radius: 80 nm; angle error: 0.3 deg
Atomic spacing a: 0.2553 nm; layer height d: 0.2084 nm
Site area: 0.05643 nm^2; kT: 0.02154 eV
Diffusion constant D: 1.018e+11 nm^2/s
Edge escape velocity kappa: 3.705e+07 nm/s
Step-edge length ell_ES: 2747 nm
Critical top-terrace radius R_c: 24.24 nm
Top-terrace coverage theta_c: 0.0918
Survival without nucleus at R_c: 0.3679 (1/e = 0.3679)
Profile constants u_m, C: 1.4615, 0.9786
Late dW^2/dTheta, integration / formula: 0.9062 / 0.9082
80 ML = 16.67 nm: W 8.526 layers, slope 0.0866, angle 4.95 deg (formula 4.95)
100 ML = 20.84 nm: W 9.530 layers, slope 0.0968, angle 5.53 deg (formula 5.53)
200 ML = 41.68 nm: W 13.470 layers, slope 0.1369, angle 7.79 deg (formula 7.80)
Slope ratio 100/80 ML: 1.1173 (sqrt law 1.1180)
Angle change 80 to 100 ML: 0.58 deg
Angle change 80 to 200 ML: 2.84 deg
Error of an angle difference: 0.42 deg
Thickness for a 3-error change from 80 ML: 127 ML = 26.4 nm
Mean mid-side terrace width at 100 ML: 2.153 nm
Rim that would select this slope: 1.077 nm = 4.22 a
Neglected: side-step leakage fraction: 3.92e-04
J/(F ell/2), barrier only: 0.99922
J/(F ell/2), half-atom rim only: 0.881
Half-atom rim: angles at 80, 100 ML: 4.84, 5.40 deg
Half-atom rim: zero-current angle: 39.2 deg
Half-atom rim: W^2 at 100 ML, direct / balance: 79.86 / 80.24
Random nucleation, 4-run mean angles at 80, 100 ML: 4.94, 5.52 deg
Side-terrace nuclei per mound per ML (order): 3.3e-06
Detachments per edge atom per ML: 7.46e-02; arrivals: 9.7
Slope ratio 100/80 ML if R grows as Theta^(1/4): 1.0574
ALL CHECKS PASSED
```
